# A finite-velocity Schottky boundary for Scharfetter–Gummel drift-diffusion, and its fixed-density limit: a numerical check

```python
"""
Schottky contact with finite surface recombination velocity v, electrons only.
Metal at x=0, ohmic contact at x=L, forward bias V>0 on the metal.
Wall condition:  J(0) = q v [n(0)-n0],  n0 = Nc exp(-barrier/VT).
Result under test, for the self-consistent potential psi(x):
  J = q n0 (exp(V/VT)-1) / (1/v + 1/vD)
  1/vD = integral_0^L exp((psi(0)-psi(x))/VT) dx / D
  n(0)/n0 = 1 + (exp(V/VT)-1) vD/(v+vD)
so v -> infinity recovers the contact with fixed density n(0)=n0.
Internal units: cm, s, V, A, C, F.  "flux" means J/q in 1/(cm2 s).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson, solve_bvp
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded

# Inputs: rough typical values for a titanium-silicide / n-silicon contact
T = 300.0
BARRIER = 0.60            # V
ND = 1e16                 # cm^-3
MU = 1200.0               # cm2/Vs
LENGTH = 1e-4             # cm
EPS_R = 11.7
M_LONG, M_TRANS = 0.98, 0.19   # valley masses / free-electron mass
BIAS = 0.20               # V

Q = sc.e
KT = sc.k * T             # J
VT = KT / Q
EPS = EPS_R * sc.epsilon_0 / 100
D = MU * VT
M_DOS = (M_LONG * M_TRANS**2) ** (1 / 3)
NC = 6 * 2 * (2 * np.pi * M_DOS * sc.m_e * KT / sc.h**2) ** 1.5 * 1e-6
N_EQ = NC * np.exp(-BARRIER / VT)
DEBYE = np.sqrt(EPS * VT / (Q * ND))


def valley_masses():
    for k in range(3):
        masses = np.full(3, M_TRANS)
        masses[k] = M_LONG
        yield masses


def thermal_velocity(normal):
    """One-way Maxwellian flux per electron through a plane, in cm/s."""
    inverse = [np.sqrt(np.sum(normal**2 / m)) for m in valley_masses()]
    return 100 * np.sqrt(KT / (2 * np.pi * sc.m_e)) * np.mean(inverse)


def thermal_velocity_sum(normal):
    """The same quantity as an explicit sum over momentum space."""
    u = np.linspace(-6, 6, 80)
    grid = np.meshgrid(u, u, u, indexing="ij")
    weight = np.exp(-sum(g**2 for g in grid) / 2)
    weight /= weight.sum()
    total = 0.0
    for m in valley_masses():
        speed = sum(normal[i] * grid[i] / np.sqrt(m[i]) for i in range(3))
        total += np.sum(weight * np.maximum(speed, 0)) / 3
    return 100 * np.sqrt(KT / sc.m_e) * total


def bernoulli(t):
    small = np.abs(t) < 1e-6
    safe = np.where(small, 1.0, t)
    return np.where(small, 1 - t / 2, safe / np.expm1(safe))


def solve_electrons(x, psi, v, n_eq, n_bulk, gen=0.0, wall_cell=True):
    """Scharfetter-Gummel electron solve; v=inf fixes the wall density."""
    h = np.diff(x)
    step = np.diff(psi) / VT
    left = D / h * bernoulli(-step)
    right = D / h * bernoulli(step)
    cell = np.zeros(len(x))
    cell[:-1] += h / 2
    cell[1:] += h / 2
    if not wall_cell:
        cell[0] = 0.0
    rhs = gen * cell
    band = np.zeros((3, len(x)))
    band[0, 1:] = -right
    band[2, :-1] = -left
    band[1, :-1] = left
    band[1, 1:] += right
    scale = 2 * max(left.max(), right.max())   # keeps fixed rows as pivots
    if np.isinf(v):
        band[1, 0], band[0, 1], rhs[0] = scale, 0.0, scale * n_eq
    else:
        band[1, 0] += v
        rhs[0] += v * n_eq
    band[1, -1], band[2, -2], rhs[-1] = scale, 0.0, scale * n_bulk
    n = solve_banded((1, 1), band, rhs)
    return n, right[0] * n[1] - left[0] * n[0]


def device(v, bias, cells=1000):
    """Self-consistent Gummel solution: x, psi, n, flux, iterations."""
    x = np.linspace(0, LENGTH, cells + 1)
    h = x[1]
    wall, bulk = bias - BARRIER, VT * np.log(ND / NC)
    bend = bulk - wall
    width = np.sqrt(2 * EPS * bend / (Q * ND))
    psi = bulk - bend * np.clip(1 - x / width, 0, None) ** 2
    slotboom = np.full(len(x), NC)
    for outer in range(1, 201):
        old = psi.copy()
        for _ in range(60):
            n = slotboom * np.exp(psi / VT)
            force = (EPS * (psi[2:] - 2 * psi[1:-1] + psi[:-2]) / h
                     + Q * h * (ND - n[1:-1]))
            band = np.zeros((3, cells - 1))
            band[0, 1:] = band[2, :-1] = -EPS / h
            band[1] = 2 * EPS / h + Q * h * n[1:-1] / VT
            change = solve_banded((1, 1), band, force)
            psi[1:-1] += change
            if np.max(np.abs(change)) < 1e-10:
                break
        else:
            raise RuntimeError("Poisson iteration did not converge")
        n, flux = solve_electrons(x, psi, v, N_EQ, ND)
        slotboom = n * np.exp(-psi / VT)
        if np.max(np.abs(psi - old)) < 1e-10:
            return x, psi, n, flux, outer
    raise RuntimeError("Gummel iteration did not converge")


def diffusion_velocity(x, psi, v_sat=np.inf):
    """vD by quadrature of a smooth interpolant of the potential."""
    curve = CubicSpline(x, psi)
    fine = np.linspace(0, LENGTH, 20001)
    slow = 1 + MU * np.abs(curve(fine, 1)) / v_sat
    return D / simpson(slow * np.exp((psi[0] - curve(fine)) / VT), x=fine)


def continuum_flux(v, bias):
    """Independent collocation solution of the continuous equations."""
    x, psi, n, flux, _ = device(v, bias, 500)
    y_wall, y_bulk = psi[0] / VT, psi[-1] / VT
    unit = D * NC * np.exp(y_wall) / LENGTH

    def slopes(s, y, p):
        charge = 1 - y[2] * np.exp(y[0] - y_bulk)
        return np.vstack([y[1], -(LENGTH / DEBYE) ** 2 * charge,
                          p[0] * np.exp(y_wall - y[0])])

    def ends(a, b, p):
        return np.array([a[0] - y_wall, b[0] - y_bulk, b[2] - 1,
                         p[0] * D / (LENGTH * v) - a[2] + np.exp(-bias / VT)])

    s = x / LENGTH
    guess = np.vstack([psi / VT, np.gradient(psi / VT, s),
                       n / (NC * np.exp(psi / VT))])
    sol = solve_bvp(slopes, ends, s, guess, p=[flux / unit],
                    tol=1e-8, max_nodes=40000)
    assert sol.success, sol.message
    return sol.p[0] * unit


# Kinetic velocity: formula against momentum-space sum (grid error about 0.1 %)
n100 = np.array([1.0, 0.0, 0.0])
n111 = np.ones(3) / np.sqrt(3)
V_TH, V_111 = thermal_velocity(n100), thermal_velocity(n111)
for normal, value in ((n100, V_TH), (n111, V_111)):
    assert abs(thermal_velocity_sum(normal) / value - 1) < 2e-3

# Wall row with generation in a constant field, against the closed solution
g, gen, n_end = 3 / LENGTH, 3e20, 1e10
alpha = gen / (g * D)
matrix = [[-1 / (D * g) - 1 / V_TH, 1.0],
          [-1 / (D * g), np.exp(g * LENGTH)]]
j_wall, _ = np.linalg.solve(
    matrix, [n_end - alpha / g, n_end - alpha * LENGTH - alpha / g])
n_wall_exact = n_end + j_wall / V_TH
wall_error = {}
for keep in (True, False):
    for cells in (20, 40):
        xs = np.linspace(0, LENGTH, cells + 1)
        ns, _ = solve_electrons(xs, VT * g * xs, V_TH, n_end, n_end, gen, keep)
        wall_error[keep, cells] = abs(ns[0] / n_wall_exact - 1)
ratio_with = wall_error[True, 20] / wall_error[True, 40]
ratio_without = wall_error[False, 20] / wall_error[False, 40]
assert 3.8 < ratio_with < 4.2
assert 1.8 < ratio_without < 2.2

# Equilibrium carries no current
for v in (1e4, V_TH, np.inf):
    assert abs(device(v, 0.0)[3]) < 1e-6 * min(v, V_TH) * N_EQ * 1e2

# Whole device against the continuum solution, and order of convergence
mesh = {}
for name, v in (("thermal v", V_TH), ("fixed density", np.inf)):
    reference = continuum_flux(v, BIAS)
    coarse = abs(device(v, BIAS, 250)[3] / reference - 1)
    fine_err = abs(device(v, BIAS, 500)[3] / reference - 1)
    assert fine_err < 1e-3 and 3.6 < coarse / fine_err < 4.4
    mesh[name] = (coarse, fine_err)

# Velocity sweep at the main bias
boost = np.expm1(BIAS / VT)
x, psi_fix, n_fix, flux_fix, loops = device(np.inf, BIAS)
vd_fix = diffusion_velocity(x, psi_fix)
sweep = []
for v in (1e4, 1e6, V_TH, 1e8, 1e9, 1e10, 1e12, 1e14):
    _, psi, n, flux, _ = device(v, BIAS)
    vd = diffusion_velocity(x, psi)
    # tolerance: mesh error of the piecewise-linear potential
    assert abs(flux * (1 / v + 1 / vd) / (N_EQ * boost) - 1) < 3e-4
    assert abs(n[0] / N_EQ / (1 + boost * vd / (v + vd)) - 1) < 3e-4
    # frozen potential: the current deficit must be vD/v
    frozen = solve_electrons(x, psi_fix, v, N_EQ, ND)[1]
    if v < 1e11:              # beyond this the deficit nears rounding
        assert abs((flux_fix / frozen - 1) * v / vd_fix - 1) < 1e-3
    sweep.append((v, Q * flux, flux / flux_fix, n[0] / N_EQ,
                  np.max(np.abs(n / n_fix - 1))))
table = np.array(sweep)
assert np.all(np.diff(table[:, 2]) > 0) and np.all(np.diff(table[:, 3]) < 0)
assert abs(table[-1, 2] - 1) < 1e-5 and table[-1, 4] < 2e-3
assert abs(table[0, 1] / (Q * 1e4 * N_EQ * boost) - 1) < 2e-3

# Thresholds for one per cent, checked by solving there
v_current, v_density = 100 * vd_fix, 100 * vd_fix * boost
dev_current = flux_fix / device(v_current, BIAS)[3] - 1
dev_density = device(v_density, BIAS)[2][0] / N_EQ - 1
assert abs(dev_current / 0.01 - 1) < 0.03     # Poisson feedback allowed
assert abs(dev_density / 0.01 - 1) < 0.03
feedback = dev_current / 0.01 - 1

# Bias sweep
bias_rows = []
for bias in (-1.0, 0.10, 0.20, 0.25):
    _, p1, n1, f1, _ = device(V_TH, bias)
    f2 = device(np.inf, bias)[3]
    vd = diffusion_velocity(x, p1)
    expected = N_EQ * np.expm1(bias / VT) / (1 / V_TH + 1 / vd)
    assert abs(f1 / expected - 1) < 5e-4
    bias_rows.append((bias, Q * f1, Q * f2, f2 / f1, n1[0] / N_EQ, vd))
    if bias < 0:
        field_rev = CubicSpline(x, p1)(0.0, 1)

# Main case and the kinetic ceiling
_, psi_th, n_th, flux_th, _ = device(V_TH, BIAS)
vd_th = diffusion_velocity(x, psi_th)
field = float(CubicSpline(x, psi_th)(0.0, 1))
ceiling = V_TH * N_EQ * np.exp(BIAS / VT)
assert flux_th < ceiling < flux_fix

# Sizes of neglected effects
image = np.sqrt(Q * field / (4 * np.pi * EPS))
z = np.logspace(-9, -4, 20001)
assert abs(np.min(Q / (16 * np.pi * EPS * z) + field * z) / image - 1) < 1e-4
force_si = Q * field * 100
m_t = M_TRANS * sc.m_e
wkb = 4 * np.sqrt(2 * m_t) * KT**1.5 / (3 * sc.hbar * force_si)
action = quad(lambda r: 2 * np.sqrt(2 * m_t * KT * (1 - r)) / sc.hbar,
              0, 1)[0] * KT / force_si
assert abs(action / wkb - 1) < 1e-6
depth = (psi_th[-1] - psi_th[0]) / VT
tunnel = quad(lambda u: np.exp(u - wkb * u**1.5), 0, depth)[0]
V_SAT = 1e7                                   # cm/s, rough
vd_sat = diffusion_velocity(x, psi_th, V_SAT)
sat_factor = (1 / V_TH + 1 / vd_th) / (1 / V_TH + 1 / vd_sat)
m_cond = 3 / (1 / M_LONG + 2 / M_TRANS) * sc.m_e
free_path = (MU * 1e-4 * m_cond / Q) * np.sqrt(8 * KT / (np.pi * m_cond))
N_I, D_HOLE = 1e10, 12.0                      # cm^-3, cm2/s, rough
holes = D_HOLE * N_I**2 / (ND * LENGTH) * boost / flux_th
WAFER, K_HEAT = 0.03, 1.5                     # cm, W/(cm K), rough
heating = Q * flux_th * BIAS * WAFER / K_HEAT
T2 = T + 10
warm = (T2 / T) ** 2 * np.exp((BARRIER - BIAS) * Q / sc.k * (1 / T - 1 / T2))
BREAKDOWN = 0.3                               # MV/cm, rough

print(f"Inputs: T {T:.0f} K, barrier {BARRIER:.2f} eV, doping {ND:.0e} cm^-3")
print(f"Inputs: mobility {MU:.0f} cm2/Vs, length {LENGTH*1e7:.0f} nm, "
      f"eps_r {EPS_R}")
print(f"Inputs: valley masses {M_LONG}, {M_TRANS} m0; bias {BIAS:.2f} V")
print(f"Thermal voltage {VT*1e3:.3f} mV; D {D:.2f} cm2/s")
print(f"Nc {NC:.3e} cm^-3; wall equilibrium density n0 {N_EQ:.3e} cm^-3")
print(f"Debye length {DEBYE*1e7:.1f} nm; mesh step {x[1]*1e7:.1f} nm")
print(f"Thermal v (100) {V_TH:.3e} cm/s; (111) {V_111:.3e} cm/s")
print(f"Richardson constant (100) {Q*V_TH*NC/T**2:.1f} A/(cm2 K2)")
print(f"Wall-row error, 20 and 40 cells: {wall_error[True,20]:.2e}, "
      f"{wall_error[True,40]:.2e}, ratio {ratio_with:.2f}")
print(f"Same without half cell: {wall_error[False,20]:.2e}, "
      f"{wall_error[False,40]:.2e}, ratio {ratio_without:.2f}")
for name, (e1, e2) in mesh.items():
    print(f"Current error at 4 and 2 nm, {name}: {e1:.2e}, {e2:.2e}, "
          f"ratio {e1/e2:.2f}")
print(f"Gummel iterations, fixed density: {loops}")
print(f"exp(V/VT)-1 at main bias: {boost:.1f}")
print(f"vD: thermal-v case {vd_th:.3e}, fixed density {vd_fix:.3e} cm/s")
print(f"Peak field at main bias {field*1e-6:.4f} MV/cm")
print("v (cm/s) | J (A/cm2) | J/Jfixed | n(0)/n0 | max |n/nfixed-1|")
for row in sweep:
    print(f"{row[0]:.3e} | {row[1]:.4e} | {row[2]:.6f} | {row[3]:.5g} | "
          f"{row[4]:.2e}")
print(f"Fixed-density current {Q*flux_fix:.4f} A/cm2")
print(f"v for 1 % in current {v_current:.3e} cm/s, "
      f"found {100*dev_current:.4f} %")
print(f"v for 1 % in wall density {v_density:.3e} cm/s, "
      f"found {100*dev_density:.4f} %")
print(f"Poisson feedback on the 1/v coefficient {100*feedback:.2f} %")
print(f"One-way thermal ceiling {Q*ceiling:.4f} A/cm2; "
      f"Jfixed/ceiling {flux_fix/ceiling:.3f}")
print("V (V) | J thermal | J fixed (A/cm2) | ratio | n(0)/n0 | vD (cm/s)")
for r in bias_rows:
    print(f"{r[0]:.2f} | {r[1]:.4e} | {r[2]:.4e} | {r[3]:.3f} | {r[4]:.4g} | "
          f"{r[5]:.3e}")
print("Neglected effects, thermal v at main bias unless stated:")
print(f"Image lowering {image*1e3:.1f} meV, emission factor "
      f"{np.exp(image/VT):.2f}")
print(f"WKB tunnelling, triangular barrier: added emission fraction {tunnel:.2f}")
print(f"Saturation at {V_SAT:.0e} cm/s (rough): current factor "
      f"{sat_factor:.3f}")
print(f"Mean free path {free_path*1e9:.0f} nm; thermal layer VT/field "
      f"{VT/field*1e7:.1f} nm")
print(f"Pure thermionic current / present {1+V_TH/vd_th:.3f}")
print(f"(111) instead of (100): v factor {V_111/V_TH:.3f}")
print(f"Degeneracy Nd/(2^1.5 Nc) {ND/(2**1.5*NC):.1e}")
print(f"Hole/electron current {holes:.1e} (ni {N_I:.0e} cm^-3, "
      f"Dp {D_HOLE:.0f} cm2/s, rough)")
print(f"Heating {heating:.1e} K (wafer {WAFER*1e4:.0f} um, "
      f"{K_HEAT} W/(cm K), rough)")
print(f"Thermionic current factor for +10 K: {warm:.2f}")
print(f"Peak field at -1 V {field_rev*1e-6:.4f} MV/cm; "
      f"breakdown near {BREAKDOWN} MV/cm (rough)")
print("success")
```

Printed output:

```
Inputs: T 300 K, barrier 0.60 eV, doping 1e+16 cm^-3
Inputs: mobility 1200 cm2/Vs, length 1000 nm, eps_r 11.7
Inputs: valley masses 0.98, 0.19 m0; bias 0.20 V
Thermal voltage 25.852 mV; D 31.02 cm2/s
Nc 2.832e+19 cm^-3; wall equilibrium density n0 2.358e+09 cm^-3
Debye length 40.9 nm; mesh step 1.0 nm
Thermal v (100) 5.020e+06 cm/s; (111) 5.278e+06 cm/s
Richardson constant (100) 253.1 A/(cm2 K2)
Wall-row error, 20 and 40 cells: 3.17e-04, 7.93e-05, ratio 4.00
Same without half cell: 1.24e-02, 6.26e-03, ratio 1.97
Current error at 4 and 2 nm, thermal v: 1.27e-04, 3.18e-05, ratio 4.00
Current error at 4 and 2 nm, fixed density: 7.34e-04, 1.84e-04, ratio 3.99
Gummel iterations, fixed density: 6
exp(V/VT)-1 at main bias: 2289.1
vD: thermal-v case 2.388e+07, fixed density 2.396e+07 cm/s
Peak field at main bias 0.0229 MV/cm
v (cm/s) | J (A/cm2) | J/Jfixed | n(0)/n0 | max |n/nfixed-1|
1.000e+04 | 8.6442e-03 | 0.000417 | 2289.1 | 2.29e+03
1.000e+06 | 8.3000e-01 | 0.040055 | 2198 | 2.20e+03
5.020e+06 | 3.5871e+00 | 0.173110 | 1892.4 | 1.89e+03
1.000e+08 | 1.6704e+01 | 0.806149 | 443.17 | 4.42e+02
1.000e+09 | 2.0234e+01 | 0.976501 | 54.561 | 5.36e+01
1.000e+10 | 2.0672e+01 | 0.997599 | 6.4718 | 5.47e+00
1.000e+12 | 2.0721e+01 | 0.999976 | 1.0548 | 5.48e-02
1.000e+14 | 2.0721e+01 | 1.000000 | 1.0005 | 5.48e-04
Fixed-density current 20.7213 A/cm2
v for 1 % in current 2.396e+09 cm/s, found 1.0043 %
v for 1 % in wall density 5.485e+12 cm/s, found 0.9999 %
Poisson feedback on the 1/v coefficient 0.43 %
One-way thermal ceiling 4.3432 A/cm2; Jfixed/ceiling 4.771
V (V) | J thermal | J fixed (A/cm2) | ratio | n(0)/n0 | vD (cm/s)
-1.00 | -1.7809e-03 | -2.9211e-02 | 16.402 | 0.06097 | 7.733e+07
0.10 | 7.7025e-02 | 5.7828e-01 | 7.508 | 41.61 | 3.267e+07
0.20 | 3.5871e+00 | 2.0721e+01 | 5.777 | 1892 | 2.388e+07
0.25 | 2.2995e+01 | 1.0096e+02 | 4.391 | 1.213e+04 | 1.638e+07
Neglected effects, thermal v at main bias unless stated:
Image lowering 16.8 meV, emission factor 1.91
WKB tunnelling, triangular barrier: added emission fraction 0.37
Saturation at 1e+07 cm/s (rough): current factor 0.707
Mean free path 37 nm; thermal layer VT/field 11.3 nm
Pure thermionic current / present 1.210
(111) instead of (100): v factor 1.051
Degeneracy Nd/(2^1.5 Nc) 1.2e-04
Hole/electron current 1.2e-07 (ni 1e+10 cm^-3, Dp 12 cm2/s, rough)
Heating 1.4e-02 K (wafer 300 um, 1.5 W/(cm K), rough)
Thermionic current factor for +10 K: 1.76
Peak field at -1 V 0.0651 MV/cm; breakdown near 0.3 MV/cm (rough)
success
```
